# Appendix: Scaling limits of the hydrogenic K-shell absorption cross section

## Premises and dimensional analysis

One 1s electron moves nonrelativistically in the Coulomb field of charge $Z$, in the initial and in the final state. The photon of energy $E=\hbar\omega$ and unit polarisation $\boldsymbol\epsilon$ acts in the dipole approximation. Per electron,

$$\sigma=4\pi^2\alpha\,\hbar\omega\sum_f|\langle f|\boldsymbol\epsilon\cdot\mathbf r|i\rangle|^2\,\delta(E_f-E_i-\hbar\omega).$$

Lengths scale as $a=a_0/Z$ and energies as $Z^2E_h$, with $E_h$ the Hartree energy. The binding energy is $I=Z^2E_h/2$. In the sum, the energy unit of $\hbar\omega$ cancels that of the delta function, so

$$\sigma(E,Z)=\frac{\sigma_0}{Z^2}\,S(x),\qquad x=\frac{E}{I},\qquad S(1)=1 .$$

One function of one variable therefore covers all $Z$. The photoelectron wavenumber in units of $1/a$ is $\kappa=\sqrt{x-1}$.

## The scaling function

With $r$ in units of $a$, the initial radial function is $u_{1s}=2re^{-r}$. The final p wave, normalised per unit energy in units of $Z^2E_h$, is

$$u_\kappa=\sqrt{\tfrac{2}{\pi\kappa}}\,C_1(\kappa r)^2e^{-i\kappa r}\,{}_1F_1(2+\tfrac{i}{\kappa};4;2i\kappa r),\qquad C_1^2=\frac{2\pi(1+\kappa^2)}{9\kappa^3(1-e^{-2\pi/\kappa})}.$$

The Laplace transform $\int_0^\infty r^3e^{-sr}{}_1F_1(b;4;qr)\,dr=6s^{b-4}(s-q)^{-b}$, differentiated once with respect to $s$, gives

$$\int_0^\infty r^4e^{-sr}{}_1F_1(b;4;qr)\,dr=6s^{b-5}(s-q)^{-b-1}\,[4s-(4-b)q].$$

For $s=1+i\kappa$, $q=2i\kappa$ and $b=2+i/\kappa$ the bracket equals 2, and the integral becomes

$$J=\frac{12\,e^{-2\arctan(\kappa)/\kappa}}{(1+\kappa^2)^3}.$$

The squared radial matrix element is $8C_1^2\kappa^3J^2/\pi$. The angular factor is $1/3$, and $\hbar\omega=(x/2)Z^2E_h$. Hence

$$\sigma_0=\frac{512\pi^2}{3e^4}\,\alpha a_0^2,\qquad S=\frac{1}{x^4}\,\frac{e^{4-4\arctan(\kappa)/\kappa}}{1-e^{-2\pi/\kappa}} .$$

Numerically $\sigma_0=$ 6.30 Mb, where 1 Mb is $10^{-18}$ cm². The continuum oscillator strength per electron is $\frac{128}{3e^4}\int_1^\infty S\,dx=$ 0.435, independent of $Z$. By the Thomas–Reiche–Kuhn sum rule the remainder to 1 belongs to the bound 1s→$n$p transitions.

## Small and large photon energy

**Near the edge**, $\kappa\to0$. The term $e^{-2\pi/\kappa}$ vanishes faster than any power of $\kappa$, and $\arctan(\kappa)/\kappa=1-\kappa^2/3+\kappa^4/5-\dots$ Thus

$$\ln S=-\tfrac83(x-1)+\tfrac65(x-1)^2+\dots=-\tfrac83\ln x-\tfrac{2}{15}\ln^2x+\dots$$

The edge law is $S_<=x^{-8/3}$, and its leading correction steepens the fall.

**Far above the edge**, $\kappa\to\infty$. Expanding the exponential and the denominator in $1/\kappa$, then in $x^{-1/2}$, gives

$$S=S_>\exp\!\left[-\frac{\pi}{\sqrt x}+\left(\frac72-\frac{\pi^2}{6}\right)\frac1x+\dots\right],\qquad S_>=\frac{e^4}{2\pi}\,x^{-7/2}.$$

This is the Born exponent. The correction falls as $x^{-1/2}$, so reducing it tenfold takes a hundredfold increase in energy.

**Between the limits** the local exponent $p=-d\ln S/d\ln x$ is

$$p=4+\frac{2}{\kappa^2}-\frac{1+\kappa^2}{\kappa^3}\left[2\arctan\kappa+\frac{\pi}{e^{2\pi/\kappa}-1}\right],$$

with $p\to\frac83+\frac4{15}\ln x$ near the edge and $p\to\frac72-\frac{\pi}{2\sqrt x}$ at high energy.

## Crossovers

| Condition | $x$ | $E$ for $Z=6$ (keV) |
|---|---|---|
| $S/S_<=$ 0.9 | 2.45 | 1.20 |
| $p=3$ | 4.27 | 2.09 |
| $S_<=S_>$ | 13.4 | 6.56 |
| $\omega a/c=1$ | 45.7 | 22.4 |
| $S/S_>=$ 0.9 | 855 | 419 |

The two power laws meet at $x=(e^4/2\pi)^{6/5}$, where $S$ is 0.474 times their common value. The dipole approximation presupposes a small photon phase across the orbital radius, $\omega a/c=\alpha Zx/2$. For $Z=6$ this phase reaches 1 before $S$ comes within one tenth of $S_>$. The high-energy power law is then an asymptote of the dipole formula, approached to that accuracy outside the formula's own premise.

## Charge scaling, Victoreen form and edge jump

At fixed $E$, $x\propto Z^{-2}$, so

$$\frac{\partial\ln\sigma}{\partial\ln Z}=2p-2 .$$

The charge exponent is $10/3$ at the edge, 4 where $p=3$, and 5 in the high-energy limit. For two K electrons and atomic mass $M$, the K-shell mass absorption coefficient is $\mu/\rho=2\sigma/M$. Around $p=3$, with wavelength $\lambda=hc/E$,

$$\frac{\mu}{\rho}\propto\frac{Z^4\lambda^3}{M}.$$

The Victoreen form $\mu/\rho=C\lambda^3-D\lambda^4$ includes the departure from $p=3$. Matching value and slope at a wavelength $\lambda_0$, where the exponent is $p_0$, requires

$$\frac{D\lambda_0}{C}=\frac{3-p_0}{4-p_0}.$$

Thus $D$ is positive for $p_0<3$ and negative for $3<p_0<4$. At fixed $x_0=hc/(\lambda_0I)$, $\lambda_0\propto Z^{-2}$, which gives $C\propto Z^4/M$ and $D\propto Z^6/M$.

The edge jump, meaning here the absolute step and not the ratio of absorption above and below the edge, is

$$\Delta\sigma_K=\frac{2\sigma_0}{Z^2}\ \text{per atom},\qquad \Delta\!\left(\frac{\mu}{\rho}\right)=\frac{2\sigma_0}{Z^2M}.$$

## Graphite from 1 to 10 keV

Each carbon atom is modelled as an independent hydrogenic K shell with the bare charge $Z=6$. Other shells and scattering from neighbouring atoms are left out. The model edge lies at 490 eV, with a jump of 0.350 Mb per atom.

The compiled lattice constants are $a_{\rm g}=$ 2.461 Å (Wikipedia, 300 K) and $c_{\rm g}=$ 6.7076 Å (Lebedeva 2016, 297 K). The AB-stacked cell holds four atoms in the volume $\frac{\sqrt3}{2}a_{\rm g}^2c_{\rm g}$, so the atomic density is 1.14 × 10²³ cm⁻³. With $M=$ 12.011 amu the mass density is 2.27 g/cm³.

| $E$ (keV) | $x$ | $p$ | $S/S_>$ | $D\lambda_0/C$ | $\mu/\rho$ (cm²/g) | $\mu$ (cm⁻¹) |
|---|---|---|---|---|---|---|
| 1 | 2.04 | 2.85 | 0.195 | 0.129 | 2450 | 5550 |
| 3 | 6.12 | 3.06 | 0.352 | −0.0646 | 94.4 | 214 |
| 10 | 20.4 | 3.22 | 0.539 | −0.287 | 2.14 | 4.85 |

The interval begins below the first crossover and ends below the last. The exponent passes through 3 inside it and is still below $7/2$ at its upper end. There $\omega a/c$ is 0.447, so the last row carries the dipole premise to that value of the phase.

Screening enters the same scaling as a small parameter. If $Z$ is replaced by $Z-s$ in both states, then to first order

$$\frac{\sigma(Z-s)}{\sigma(Z)}=1-(2p-2)\frac{s}{Z}.$$

For an assumed $s=$ 0.3 at 10 keV this gives 0.778, while the full scaling function gives 0.796.